# Why polynomial filters are sharper at a band edge: a numerical check

```python
"""
Result under test: a polynomial filter of degree n on a band of width W has
angular resolution of order 1/n in theta = arccos(x), x = scaled energy.
Hence spacing d needs n ~ W/d at the band centre and n ~ sqrt(W/d) at an end.
Least degrees for leakage eps (p = 1 at target, |p| <= eps at distance >= d):
  end:    ceil(arccosh(1/eps) / (2 artanh sqrt(d/W)))
  centre: 2 ceil(arccosh(1/eps) / (2 artanh(2d/W)))
Symbols: depth = distance of the target below the upper end, in units of W;
gap = d/W; leak = largest |p| outside the window of half-width d.
"""
import math
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.optimize import linprog, brentq

rng = np.random.default_rng(7)


def angle(depth):
    return 2 * math.asin(math.sqrt(min(max(depth, 0.0), 1.0)))


def window(depth, gap):
    """Angle to nearest window boundary, and reach used in the lower bound."""
    here, inner = angle(depth), angle(depth + gap)
    if depth >= gap:
        outer = angle(depth - gap)
        return min(inner - here, here - outer), (inner - outer) / 2
    return inner - here, inner


def end_degree(gap, eps):
    return math.ceil(math.acosh(1 / eps) / (2 * math.atanh(math.sqrt(gap))))


def centre_degree(gap, eps):
    return 2 * math.ceil(math.acosh(1 / eps) / (2 * math.atanh(2 * gap)))


def stop_angles(depth, gap, points):
    """Angles outside the window, clustered at the ends of each segment."""
    segments = [(angle(depth + gap), math.pi)]
    if depth >= gap:
        segments.append((0.0, angle(depth - gap)))
    total = sum(b - a for a, b in segments)
    parts = []
    for a, b in segments:
        count = max(20, int(points * (b - a) / total))
        u = (1 - np.cos(np.linspace(0, np.pi, count))) / 2
        parts.append(a + (b - a) * u)
    return np.concatenate(parts)


def best_leak(degree, depth, gap, points=400):
    """Smallest possible leakage at given degree, by linear programming."""
    k = np.arange(degree + 1)
    rows = np.cos(np.outer(stop_angles(depth, gap, points), k))
    ones = np.ones((len(rows), 1))
    upper = np.vstack([np.hstack([rows, -ones]), np.hstack([-rows, -ones])])
    target = np.append(np.cos(k * angle(depth)), 0.0)[None, :]
    cost = np.append(np.zeros(degree + 1), 1.0)
    res = linprog(cost, A_ub=upper, b_ub=np.zeros(len(upper)), A_eq=target,
                  b_eq=[1.0], bounds=[(None, None)] * (degree + 2),
                  method="highs")
    assert res.status == 0, res.message
    return res.fun


def kernel(phi, width, degree):
    edge = 1 / math.cos(width / 2)
    y = np.abs(np.cos(np.asarray(phi) / 2)) * edge
    low = np.cos(2 * degree * np.arccos(np.minimum(y, 1)))
    high = np.cosh(2 * degree * np.arccosh(np.maximum(y, 1)))
    return np.where(y <= 1, low, high) / math.cosh(2 * degree * math.acosh(edge))


def angular_filter(theta, theta0, width, degree):
    both = kernel(theta - theta0, width, degree) + kernel(theta + theta0, width, degree)
    return both / (1 + kernel(2 * theta0, width, degree))


def kernel_degree(width, eps):
    eta = eps / (2 + eps)
    return math.ceil(math.acosh(1 / eta) / width)


# Bernstein inequality on random cosine polynomials
grid = np.linspace(0, np.pi, 4001)
for degree in (3, 10, 25):
    k = np.arange(degree + 1)
    for _ in range(10):
        c = rng.normal(size=degree + 1)
        value = np.cos(np.outer(grid, k)) @ c
        slope = -np.sin(np.outer(grid, k)) @ (k * c)
        assert np.max(np.abs(slope)) <= degree * np.max(np.abs(value))

# The two angular lengths in the bounds differ by a bounded factor
worst = 0.0
for gap in (1e-4, 1e-2, 0.05):
    for depth in np.concatenate([np.linspace(0, 3 * gap, 601),
                                 np.linspace(3 * gap, 0.5, 200)]):
        near, reach = window(depth, gap)
        worst = max(worst, reach / near)
assert worst <= 2 + math.sqrt(2) + 1e-6

# Optimal leakage from linear programming against the closed forms.
# A finite set of stop-band points can only lower the computed optimum.
coarse = 0.05
for degree in (5, 8):
    exact = 1 / math.cosh(2 * degree * math.atanh(math.sqrt(coarse)))
    found = best_leak(degree, 0.0, coarse, 800)
    assert 0.99 * exact < found < exact * (1 + 1e-5)
for degree in (12, 13, 20):
    exact = 1 / math.cosh(2 * (degree // 2) * math.atanh(2 * coarse))
    found = best_leak(degree, 0.5, coarse, 800)
    assert 0.99 * exact < found < exact * (1 + 1e-5)

# Least degree by search, for targets from the end to the centre
coarse_eps = 0.1
table = []
for ratio in (0, 0.5, 2, 5, 10):
    depth = ratio * coarse
    near, reach = window(depth, coarse)
    low, high = 0, 48
    while high - low > 1:
        middle = (low + high) // 2
        if best_leak(middle, depth, coarse) <= coarse_eps:
            high = middle
        else:
            low = middle
    enough = kernel_degree(near, coarse_eps)
    needed = (1 - coarse_eps) / reach
    assert needed <= high <= enough
    theta0 = angle(depth)
    outside = angular_filter(stop_angles(depth, coarse, 4000), theta0, near, enough)
    assert np.max(np.abs(outside)) <= coarse_eps * (1 + 1e-9)

    def as_function_of_x(x):
        return angular_filter(np.arccos(x), theta0, near, enough)
    coefs = cheb.chebinterpolate(as_function_of_x, enough)
    x = rng.uniform(-1, 1, 200)
    assert np.max(np.abs(cheb.chebval(x, coefs) - as_function_of_x(x))) < 1e-9
    table.append((ratio, near, needed, high, enough))
assert table[0][3] == end_degree(coarse, coarse_eps)
assert table[-1][3] == centre_degree(coarse, coarse_eps)

# Worked example, energies in eV, band from 0 to W
W, d, eps = 10.0, 0.01, 1e-3
gap = d / W
n_end, n_centre = end_degree(gap, eps), centre_degree(gap, eps)
angle_end, angle_centre = window(0.0, gap)[0], window(0.5, gap)[0]


def matrix_leak(levels, at_centre, steps):
    """Apply the filter to a dense matrix; levels[0] is the target."""
    size = len(levels)
    q, _ = np.linalg.qr(rng.normal(size=(size, size)))
    h = (q * levels) @ q.T
    if at_centre:
        shifted = h - W / 2 * np.eye(size)
        op, a, b = shifted @ shifted, d**2, (W / 2)**2
    else:
        op, a, b = h, 0.0, W - d
    op = (2 * op - (a + b) * np.eye(size)) / (b - a)
    before = q @ np.ones(size)
    now = op @ before
    for _ in range(steps - 1):
        before, now = now, 2 * op @ now - before
    amplitude = q.T @ now
    return np.max(np.abs(amplitude[1:] / amplitude[0]))


end_levels = np.concatenate([[W, W - d], rng.uniform(0, W - d, 38)])
centre_levels = np.concatenate([[W / 2, W / 2 - d, W / 2 + d],
                                rng.uniform(0, W / 2 - d, 18),
                                rng.uniform(W / 2 + d, W, 19)])
leak_end = matrix_leak(end_levels, False, n_end)
leak_end_less = matrix_leak(end_levels, False, n_end - 1)
leak_centre = matrix_leak(centre_levels, True, n_centre // 2)
leak_centre_less = matrix_leak(centre_levels, True, n_centre // 2 - 1)
assert leak_end <= eps < leak_end_less
assert leak_centre <= eps < leak_centre_less

# General construction at the end, slightly inside it, and at the centre
inside = 0.1
general = []
for s in (0.0, inside, W / 2):
    near, reach = window(s / W, gap)
    degree = kernel_degree(near, eps)
    outside = angular_filter(stop_angles(s / W, gap, 200000), angle(s / W), near, degree)
    assert np.max(np.abs(outside)) <= eps * (1 + 1e-6)
    general.append((s, near, (1 - eps) / reach, degree))
local_rule = d / math.sqrt(inside * (W - inside))
assert abs(general[1][1] / local_rule - 1) < 0.05


# Jackson-damped filter: half-width at half height, found in energy
def jackson_half_width(degree, x0):
    k = np.arange(degree + 1)
    m = degree + 2
    damp = ((m - k) * np.cos(np.pi * k / m)
            + np.sin(np.pi * k / m) / np.tan(np.pi / m)) / m
    c = damp * np.where(k == 0, 1, 2) * np.cos(k * np.arccos(x0))
    top = cheb.chebval(x0, c)
    limit = (6 / degree)**2 / 2 if x0 == 1 else 6 / degree
    dx = brentq(lambda u: cheb.chebval(x0 - u, c) / top - 0.5, 0, limit, xtol=1e-14)
    return dx * W / 2, np.arccos(x0 - dx) - np.arccos(x0)


jackson = {(n, x0): jackson_half_width(n, x0) for n in (200, 400) for x0 in (1.0, 0.0)}
shrink_end = jackson[200, 1.0][0] / jackson[400, 1.0][0]
shrink_centre = jackson[200, 0.0][0] / jackson[400, 0.0][0]
assert abs(shrink_end / 4 - 1) < 0.02 and abs(shrink_centre / 2 - 1) < 0.02
for n in (200, 400):
    assert abs(jackson[n, 1.0][1] / jackson[n, 0.0][1] - 1) < 1e-3

# Open tight-binding chain: levels equally spaced in angle
sites, hopping = 200, 2.5
chain = -hopping * (np.eye(sites, k=1) + np.eye(sites, k=-1))
levels = np.linalg.eigvalsh(chain)
theta = np.arccos(levels / (2 * hopping))
step = math.pi / (sites + 1)
assert np.max(np.abs(-np.diff(theta) - step)) < 1e-9
chain_end = levels[1] - levels[0]
chain_centre = levels[sites // 2] - levels[sites // 2 - 1]
chain_degree = kernel_degree(step, eps)
chain_leaks = []
for index in (0, sites // 2):
    response = angular_filter(theta, theta[index], step, chain_degree)
    chain_leaks.append(np.max(np.abs(np.delete(response, index))))
    assert chain_leaks[-1] <= eps * (1 + 1e-6)

print(f"band width W = {W:.1f} eV, spacing d = {d:.2f} eV, leakage eps = {eps:.3f}")
print(f"W/d = {W/d:.1f}, sqrt(W/d) = {math.sqrt(W/d):.3f}")
print(f"arccosh(1/eps) = {math.acosh(1/eps):.4f}")
print(f"angle spanned by d at end = {angle_end:.6f} rad")
print(f"angle spanned by d at centre = {angle_centre:.6f} rad")
print(f"ratio of angles end/centre = {angle_end/angle_centre:.3f}")
print(f"least degree at end = {n_end}, at centre = {n_centre}")
print(f"ratio of least degrees centre/end = {n_centre/n_end:.3f}")
print(f"small-d estimate at end = {math.acosh(1/eps)/2*math.sqrt(W/d):.2f}")
print(f"small-d estimate at centre = {math.acosh(1/eps)/2*W/d:.2f}")
print(f"matrix leakage at end, least degree = {leak_end:.6f}")
print(f"matrix leakage at end, degree one less = {leak_end_less:.6f}")
print(f"matrix leakage at centre, least degree = {leak_centre:.6f}")
print(f"matrix leakage at centre, degree two less = {leak_centre_less:.6f}")
print("general construction, same W, d, eps:")
for s, near, needed, degree in general:
    print(f" depth {s:.1f} eV: angle {near:.6f} rad, bound {needed:.1f}, built {degree}")
print(f"local rule d/sqrt(s(W-s)) at s = {inside:.1f} eV: {local_rule:.6f} rad")
print(f"largest ratio of the two angular lengths D/Delta = {worst:.4f}")
print(f"linear programming, W/d = {1/coarse:.0f}, eps = {coarse_eps:.1f}:")
for ratio, near, needed, found, enough in table:
    print(f" depth/d {ratio:4.1f}: angle {near:.4f} rad, bound {needed:.2f},"
          f" least {found}, built {enough}")
print("Jackson filter, half-widths at half height:")
for (n, x0), (energy, width) in jackson.items():
    place = "end" if x0 == 1 else "centre"
    print(f" n = {n}, {place}: {energy:.6f} eV, {width:.6f} rad")
print(f"energy width shrinks on doubling n: end {shrink_end:.3f}, centre {shrink_centre:.3f}")
print(f"chain: {sites} sites, hopping {hopping:.1f} eV, angle step {step:.6f} rad")
print(f"chain spacing at end = {chain_end:.6f} eV, at centre = {chain_centre:.6f} eV")
print(f"chain sqrt(W/d) at end = {math.sqrt(4*hopping/chain_end):.2f}")
print(f"chain W/d at centre = {4*hopping/chain_centre:.2f}")
print(f"chain: one degree for both targets = {chain_degree}")
print(f"chain leakage: end {chain_leaks[0]:.6f}, centre {chain_leaks[1]:.6f}")
print("done: every assertion held")
```

Running it gives:

```
band width W = 10.0 eV, spacing d = 0.01 eV, leakage eps = 0.001
W/d = 1000.0, sqrt(W/d) = 31.623
arccosh(1/eps) = 7.6009
angle spanned by d at end = 0.063256 rad
angle spanned by d at centre = 0.002000 rad
ratio of angles end/centre = 31.628
least degree at end = 121, at centre = 3802
ratio of least degrees centre/end = 31.421
small-d estimate at end = 120.18
small-d estimate at centre = 3800.45
matrix leakage at end, least degree = 0.000947
matrix leakage at end, degree one less = 0.001009
matrix leakage at centre, least degree = 0.000997
matrix leakage at centre, degree two less = 0.001001
general construction, same W, d, eps:
 depth 0.0 eV: angle 0.063256 rad, bound 15.8, built 132
 depth 0.1 eV: angle 0.009813 rad, bound 99.3, built 846
 depth 5.0 eV: angle 0.002000 rad, bound 499.5, built 4148
local rule d/sqrt(s(W-s)) at s = 0.1 eV: 0.010050 rad
largest ratio of the two angular lengths D/Delta = 3.4038
linear programming, W/d = 20, eps = 0.1:
 depth/d  0.0: angle 0.4510 rad, bound 2.00, least 7, built 9
 depth/d  0.5: angle 0.2373 rad, bound 1.62, least 7, built 16
 depth/d  2.0: angle 0.1519 rad, bound 5.23, least 19, built 25
 depth/d  5.0: angle 0.1121 rad, bound 7.76, least 27, built 34
 depth/d 10.0: angle 0.1002 rad, bound 8.98, least 30, built 38
Jackson filter, half-widths at half height:
 n = 200, end: 0.000855 eV, 0.018492 rad
 n = 200, centre: 0.092455 eV, 0.018492 rad
 n = 400, end: 0.000216 eV, 0.009292 rad
 n = 400, centre: 0.046458 eV, 0.009292 rad
energy width shrinks on doubling n: end 3.961, centre 1.990
chain: 200 sites, hopping 2.5 eV, angle step 0.015630 rad
chain spacing at end = 0.001832 eV, at centre = 0.078148 eV
chain sqrt(W/d) at end = 73.88
chain W/d at centre = 127.96
chain: one degree for both targets = 531
chain leakage: end 0.000568, centre 0.000933
done: every assertion held
```
